# What the Square-Root Saturation Method Measures in a Thin-Film Transistor

**Q.** I extract mobility from the saturated drain current $I$ of a thin-film transistor. I plot $\sqrt I$ against gate voltage $V_G$ and use

$$\mu_{\rm sat}=\frac{2L}{WC}\left(\frac{d\sqrt I}{dV_G}\right)^2 ,$$

with channel width $W$, length $L$ and gate capacitance per area $C$. If mobility changes with gate voltage, I take the slope locally. That gives the true mobility at each gate voltage, and I don't even need the threshold. What could be wrong with it?

**A.** Look at where the formula comes from. For constant mobility $\mu$ and threshold $V_T$, the saturated current is $I=WC\mu(V_G-V_T)^2/(2L)$. Its square root has slope $\sqrt{WC\mu/(2L)}$, and solving for $\mu$ gives your expression. The differentiation treated $\mu$ as a constant. If $\mu$ varies with $V_G$, the slope also contains the variation of $\mu$, and taking the slope locally does not remove it.

There is a second difficulty. In saturation the carrier density falls along the channel from source to drain. If mobility depends on density, one gate voltage corresponds to a whole range of mobilities, so you must say which one you call true.

**Q.** Then let me say it: the mobility at the source end, where the full gate overdrive acts. Suppose mobility grows as a power of overdrive. What does my method return?

**A.** We need a model. Let $\phi(x)$ be the electron electrochemical potential expressed as a voltage, zero at the source ($x=0$) and rising to the drain voltage $V_D$ at $x=L$. Define the local overdrive and its source-end value,

$$u(x)=V_G-V_T-\phi(x),\qquad U=u(0)=V_G-V_T .$$

I assume a long channel, ohmic contacts of negligible resistance, and induced sheet charge of magnitude $Cu$. Mobility means sheet conductance divided by this total charge, trapped electrons included. It follows the local law

$$\mu(u)=\mu_0\left(\frac{u}{V_0}\right)^\gamma,\qquad \gamma>-1 .$$

The condition on $\gamma$ makes the sheet conductance $C\mu u\propto u^{1+\gamma}$ vanish where the charge vanishes.

The current is width times sheet conductance times the gradient of $\phi$. Diffusion is included, because $\phi$ is the electrochemical potential. Since $d\phi/dx=-du/dx$,

$$I=WC\,\mu(u)\,u\,\frac{d\phi}{dx}=-WC\,\mu(u)\,u\,\frac{du}{dx}.$$

In steady state $I$ is the same at every $x$. In saturation, $V_D\ge U$, and $u$ falls from $U$ at the source to zero at pinch-off, which a long channel places at $x=L$. Integrating over the channel and reversing the limits to absorb the minus sign,

$$IL=WC\int_0^U\mu(u)\,u\,du
=WC\frac{\mu_0}{V_0^\gamma}\frac{U^{\gamma+2}}{\gamma+2}.$$

Because $\mu_0U^\gamma/V_0^\gamma=\mu(U)$, this is

$$I=\frac{WC}{L}\,\frac{\mu(U)U^2}{\gamma+2}.$$

Now apply your recipe. The current is proportional to $U^{\gamma+2}$, so $\sqrt I\propto U^{1+\gamma/2}$. At fixed $V_T$, $dU=dV_G$, and

$$\frac{d\sqrt I}{dV_G}=\left(1+\frac\gamma2\right)\frac{\sqrt I}{U}.$$

Squaring and inserting the current gives

$$\mu_{\rm sat}=\frac{2L}{WC}\left(1+\frac\gamma2\right)^2\frac{I}{U^2}
=\frac{2(1+\gamma/2)^2}{\gamma+2}\,\mu(U).$$

Since $\gamma+2=2(1+\gamma/2)$, one factor cancels:

$$\mu_{\rm sat}=\left(1+\frac\gamma2\right)\mu(U).$$

The fractional error relative to the source-end value is $\gamma/2$. It vanishes for constant mobility. It is positive when mobility rises with overdrive and negative when mobility falls: $\gamma=-0.3$ gives a factor of 0.85.

**Q.** I would have expected an average over the channel. The mobility is highest at the source, so an average should come out below the source-end value. How can the method return more than any electron in the channel has?

**A.** Because it uses a derivative as well as a current. Keep $\mu(u)$ general for a moment. The current is $(WC/L)\int_0^U\mu(u)u\,du$, and the gate voltage enters through the upper limit alone. Its derivative is therefore the integrand at that limit:

$$g_m=\frac{dI}{dV_G}=\frac{WC}{L}\,U\mu(U).$$

The transconductance $g_m$ thus senses the source-end mobility. The current itself senses a mean. Define $\mu_{\rm av}$ as the constant mobility that would carry the same current:

$$I=\frac{WC}{2L}\mu_{\rm av}U^2,\qquad
\mu_{\rm av}=\frac{2}{U^2}\int_0^U\mu(u)u\,du .$$

This is an average over channel potential, weighted by local charge. Your method combines the two quantities. From $d\sqrt I/dV_G=g_m/(2\sqrt I)$,

$$\mu_{\rm sat}=\frac{L g_m^2}{2WCI}
=\frac{L}{2WC}\,\frac{(WC/L)^2U^2\mu(U)^2}{WC\mu_{\rm av}U^2/(2L)}
=\frac{\mu(U)^2}{\mu_{\rm av}}.$$

So the source-end value is the geometric mean of $\mu_{\rm sat}$ and $\mu_{\rm av}$. When mobility rises with overdrive, the mean lies below the source-end value and the method lands above it by the same factor. For the power law, comparing the two expressions for $I$ gives $\mu_{\rm av}=\mu(U)/(1+\gamma/2)$.

**Q.** Put numbers on it. Is the effect large enough to matter?

**A.** Take rough values in the regime of an amorphous In-Ga-Zn-O transistor on an oxidised silicon wafer that serves as the gate. Let $W=100$ µm, $L=20$ µm, $V_T=1$ V, $V_D=20$ V and $\gamma=0.4$, with a mobility of 10 cm²/Vs at 10 V overdrive. An oxide 100 nm thick with relative permittivity 3.9 gives $C=34.5$ nF/cm². At $V_G=11$ V, $U=10$ V and

$$I=5\times(34.5\times10^{-9})\times\frac{10\times10^2}{2.4}\ {\rm A}=71.9\ \mu{\rm A}.$$

The transconductance is $g_m=(\gamma+2)I/U=2.4\times71.9/10=17.3$ µA/V. The three mobilities are

- channel mean: $10/1.2=8.33$ cm²/Vs;
- source end: 10.0 cm²/Vs;
- square-root method: $10\times1.2=12.0$ cm²/Vs.

To see the fall along the channel, integrate the current equation from the source to $x$ instead of to the drain. Then $Ix=WC\mu(U)U^2[1-(u/U)^{\gamma+2}]/(\gamma+2)$. Dividing by $IL$ leaves $x/L=1-(u/U)^{\gamma+2}$, or

$$u(x)=U\left(1-\frac xL\right)^{1/(\gamma+2)}.$$

Halfway along, the overdrive is 7.49 V and the mobility 8.91 cm²/Vs. No part of this channel has 12.0 cm²/Vs.

**Q.** But I would notice. If mobility varied, my $\sqrt I$ plot would be curved, and I accept a fit when the plot is straight.

**A.** The curvature is weak. Here $\sqrt I\propto U^{1.2}$. I solved the continuity equation numerically by finite volumes at eleven gate voltages, from 6 to 16 V in steps of 1 V, and fitted a line to $\sqrt I$ by least squares. The squared correlation coefficient is $R^2=0.9992$. The fitted mobility is 11.9 cm²/Vs and the fitted threshold 2.52 V, although the model has $V_T=1$ V.

Over that window the source-end mobility runs from $10\times0.5^{0.4}=7.6$ to $10\times1.5^{0.4}=11.8$ cm²/Vs. The fitted value slightly exceeds even the upper end.

**Q.** The threshold is off by 1.5 V? I said I didn't need a threshold, but I do read one from the same line. Then I calculate $\mu=Lg_m/(WCU)$ with it as a cross-check, and the two mobilities agree.

**A.** If the line is the tangent at the gate voltage you use, they must agree, whatever the transistor does. The tangent to $\sqrt I$ reaches zero at a distance

$$U'=\frac{\sqrt I}{d\sqrt I/dV_G}=\frac{2I}{g_m}$$

below the present gate voltage. You take $U'$ for the overdrive. Your cross-check then reads

$$\frac{Lg_m}{WCU'}=\frac{Lg_m^2}{2WCI}=\mu_{\rm sat},$$

which is the square-root formula again. No transistor model entered, so the agreement carries no information about the mobility.

For the power law, $I/g_m=U/(\gamma+2)$, so $U'=2U/(\gamma+2)$. The apparent threshold is

$$V_G-U'=V_T+U-\frac{2U}{\gamma+2}=V_T+\frac{\gamma U}{\gamma+2}.$$

At $V_G=11$ V this is $1+0.4\times10/2.4=2.67$ V. The overdrive is understated by the factor 1.2, which is why the mobility is overstated by 1.2. A line fitted over a window replaces the tangent by a compromise, hence 2.52 V.

**Q.** Then I'll switch to the linear region. At small drain voltage the channel is nearly uniform, so the transconductance should give the right mobility.

**A.** The channel is nearly uniform, but the derivative still acts on the mobility. At small $V_D$ the integral runs from $U-V_D$ to $U$, a narrow interval, so

$$I\simeq\frac{WC}{L}\,U\mu(U)\,V_D .$$

The linear method divides $dI/dV_G$ by $WCV_D/L$, which yields

$$\mu_{\rm lin}=\frac{d}{dU}\left[U\mu(U)\right]=(1+\gamma)\,\mu(U),$$

because $U\mu(U)\propto U^{1+\gamma}$. In the example this is 14.0 cm²/Vs, further off than the saturation value. The drain conductance $G=I/V_D$ itself does better: as $V_D\to0$, $LG/(WCU)$ equals $\mu(U)$, provided that $U$ is calculated with the true threshold.

**Q.** So everything hangs on the true threshold and on $\gamma$. Can I get both from the saturated curve?

**A.** Yes, if the power law holds. Use the ratio found above,

$$\frac{I}{g_m}=\frac{V_G-V_T}{\gamma+2}.$$

Plotted against $V_G$, it is a straight line. Its slope gives $\gamma$ and its zero gives $V_T$. At the same eleven gate voltages, with $g_m$ taken from further numerical currents solved slightly above and below each one, the slope is 0.4167. Hence $\gamma=1/0.4167-2=0.400$, and the zero lies at 1.00 V. Dividing the square-root result by $1+\gamma/2$ gives $12.0/1.2=10.0$ cm²/Vs. Measured data come in finite steps and with noise, which the derivative amplifies. From the eleven currents alone, simple one-sided differences at the two ends would give $\gamma=0.26$; without the end points the result is 0.40.

**Q.** And if the line is straight, the correction is safe?

**A.** Not by that alone. A straight line shows that $I\propto(V_G-V_z)^{\gamma+2}$ over the measured range, where $V_z$ is the zero of the line. It does not show that $V_z$ is the true threshold. Suppose that traps hold the first part of the induced charge, up to an overdrive $\delta$, so that $\mu(u)u$ is zero below $\delta$ and proportional to $(u-\delta)^{1+\gamma}$ above it. Then $I\propto(V_G-V_T-\delta)^{\gamma+2}$. The line is just as straight, but its zero lies at $V_T+\delta$, and the corrected mobility exceeds $\mu(U)$ by the factor $U/(U-\delta)$. For $\delta=2$ V and $U=10$ V that is 1.25.

Nor does a straight line show that mobility follows the local overdrive. Suppose now that $V_z$ is the true threshold, but that the gate sets one mobility $\mu(U)$ for the whole channel, regardless of local charge. Then $I=WC\mu(U)U^2/(2L)$, with the same exponent and the same straight line. Your recipe now gives

$$\mu_{\rm sat}=\frac{2L}{WC}\left(1+\frac\gamma2\right)^2\frac{I}{U^2}
=\left(1+\frac\gamma2\right)^2\mu(U),$$

a factor of 1.44 instead of 1.20 for $\gamma=0.4$.

A comparison with the linear region separates this case from the local power law. Both models have $G=(WC/L)U\mu(U)$ as $V_D\to0$. At the same gate voltage, the ratio $I_{\rm sat}/(GU)$ is $1/(\gamma+2)=0.417$ for the local power law and $1/2$ for gate-wide mobility. This presumes that $U$ is calculated with the true threshold and that contact resistance is small, since contacts alter $G$ and $I_{\rm sat}$ by different amounts.

**Q.** What if the $I/g_m$ line is curved? Could I use the local logarithmic slope of the mobility as $\gamma$?

**A.** As an approximation whose error you should estimate. Take a mobility that levels off, $\mu(u)=\mu_\infty u/(u+a)$, with $\mu_\infty=10$ cm²/Vs, $a=4$ V and $U=10$ V. The source-end value is $10\times10/14=7.14$ cm²/Vs. For the mean, divide out the fraction, $u^2/(u+a)=u-a+a^2/(u+a)$, and integrate:

$$\mu_{\rm av}=\frac{2\mu_\infty}{U^2}\left[\frac{U^2}{2}-aU+a^2\ln\left(1+\frac Ua\right)\right]=6.01\ {\rm cm^2/Vs}.$$

The general relation gives $\mu_{\rm sat}=7.143^2/6.009=8.49$ cm²/Vs, a factor of 1.19. The logarithmic slope is $d\ln\mu/d\ln u=a/(u+a)$, or 0.286 at the source, which would suggest 1.14. The guess is low because this slope increases towards the drain. As the overdrive decreases, mobility therefore falls faster than a power law with exponent 0.286, and the mean is lower than that law predicts. If the true threshold is known independently, $\mu(U)=Lg_m/(WCU)$ avoids the problem, since it holds for any local $\mu(u)$.

The curvature is also easy to miss. For this mobility and $V_T=1$ V, the plot of $I/g_m$ at the eleven gate voltages from 6 to 16 V has $R^2=0.9999$. Taking it as straight gives a corrected mobility of 7.8 instead of 7.1 cm²/Vs at $U=10$ V.

**Q.** Your model leaves out a good deal. In a real oxide transistor, could the omissions swamp a 20% effect?

**A.** Some could. The first is a threshold that drifts during the sweep. If charge trapping raises $V_T$ evenly by 0.5 V while $V_G$ rises by 10 V, then $dU=0.95\,dV_G$ and $\mu_{\rm sat}$, compared at the same overdrive, falls by about 10%; a drift of 1 V lowers it by 19%. So check first that the threshold is stable. For the other omissions estimated here, with these dimensions, a silicon substrate and good contacts, the answer is no, and contacts are the largest item. A mobility near 10 cm²/Vs is a rough typical value for amorphous In-Ga-Zn-O; $\gamma=0.4$ is illustrative and should be measured for each device. Assume a source contact resistance of 10 Ω cm, which for this width is $R=1000$ Ω. It takes $IR=0.072$ V from the overdrive and also reduces the transconductance. Solving $I=I_0(U-IR)$, where $I_0$ is the current without contacts, lowers $\mu_{\rm sat}$ by 3.6% at $V_G=11$ V and by 6.2% at 16 V. To first order the loss scales as $1/L$ at fixed width, voltages and contact resistance. The loss also grows with the contact resistance. At $V_G=11$ V it is 18% for 60 Ω cm and 27% for 100 Ω cm, and it is also 27% for 10 Ω cm at $L=2$ µm. Poor contacts or a short channel can therefore cancel or exceed the 20% effect. This estimate takes $R$ as constant. If $R$ falls as the gate voltage rises, the fall adds to $g_m$ and offsets part of the loss; in this example a fall as steep as $1/U^3$ would reverse it. The contact resistance should therefore be measured over the gate voltages used.

The other estimates at room temperature are these.

- Near the drain, the potential varies over a screening length $\sqrt{\epsilon_st_st_{ox}/\epsilon_{ox}}$. A film with thickness $t_s=30$ nm and relative permittivity $\epsilon_s=10$ gives 88 nm. If pinch-off shortens the channel by three such lengths, at every gate voltage alike, $\mu_{\rm sat}$ rises by 1.3%.
- Charge lying 3 nm deep in the film lowers the capacitance by 1.2%. Using the oxide capacitance then understates mobility by about as much.
- At $V_G=16$ V the oxide field is $16\ {\rm V}/100\ {\rm nm}=1.6$ MV/cm, well below a rough breakdown field of 10 MV/cm.

Heating depends on the substrate. At $V_G=16$ V the current is 190 µA and the power $190\ \mu{\rm A}\times20\ {\rm V}=3.8$ mW. I treat the channel as a disc of equal area, radius $r=25$ µm, on a thick substrate of thermal conductivity $k$, with thermal resistance $1/(4kr)$ plus that of the oxide. For silicon with $k=100$ W/(m K) the rise is 0.5 K; for glass with $k=1.1$ W/(m K) it is 34 K. The disc is a rough stand-in: for the rectangular channel with its power concentrated near the drain, the mean rise on glass is nearer 30 K, from about 20 K at the source to nearly 50 K at the drain. With an assumed activation energy of 0.03 eV, mobility rises by about 0.4% per kelvin. That is a fractional rise $\delta$ of 0.2% on silicon but about 13% on glass. The error in $\mu_{\rm sat}$ is larger, because the heating grows with gate voltage. At fixed $V_D$, $\delta$ is proportional to the current, so for small $\delta$ the current gains a factor $1+\delta$ and its derivative $g_m$ a factor $1+2\delta$. Since $\mu_{\rm sat}\propto g_m^2/I$, it rises by about $3\delta$, or 0.6% on silicon. On glass $3\delta$ is about 40%, too large for a small-$\delta$ estimate to be accurate, but enough to show that an isothermal analysis would not be adequate at this power.

**Q.** So when I report a square-root mobility of 12, what may I claim?

**A.** That a transistor with constant mobility 12 cm²/Vs and a threshold of 2.67 V would have the same current and the same transconductance at that gate voltage. To claim a source-end mobility you need more: the true threshold, stable during the sweep; evidence that mobility follows the local charge as a power law; and contact resistance and self-heating that are either negligible or corrected for. With all of these, and with $\gamma=0.4$, the claim becomes 10 cm²/Vs.
